# Via and line resistances from chain measurements: extraction and rank loss: test program

```python
"""
Result under test: chain resistances R = R0 + N*Rv + r*L determine the lead
resistance R0, mean via resistance Rv and line resistance per length r if and
only if the points (N, L) of the chains are not all on one straight line.
n = links in a chain, N = n-1 = vias, s = link length, L = n*s = line length.
sigma = reading error, tau = via-to-via spread, eps = relative change of s.
Lengths are in angstrom and resistances in ohm.
Synthetic data come from a nodal solution of Kirchhoff's current law.
"""
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import constants as const

rng = np.random.default_rng(12345)
R0, RV, R_LOW, R_UP = 50.0, 20.0, 0.012, 0.008
R_MEAN = (R_LOW + R_UP) / 2
SIGMA, TAU = 2.0, 1.0


def kirchhoff(n, s_low, s_up, lead=R0, via=RV, r_low=R_LOW, r_up=R_UP):
    """Input resistance from node potentials at unit injected current."""
    parts = [lead / 2]
    for k in range(n):
        parts.append(r_low * s_low if k % 2 == 0 else r_up * s_up)
        if k < n - 1:
            parts.append(via)
    parts.append(lead / 2)
    g = 1 / np.array(parts)
    size = len(parts)                      # the last node is grounded
    lap = np.zeros((size, size))
    idx = np.arange(size)
    lap[idx, idx] += g
    lap[idx[1:], idx[1:]] += g[:-1]
    lap[idx[1:], idx[:-1]] -= g[:-1]
    lap[idx[:-1], idx[1:]] -= g[:-1]
    current = np.zeros(size)
    current[0] = 1.0
    return np.linalg.solve(lap, current)[0]


def design(chains):
    return [[1, n - 1, n * s] for n, s in chains]


def data(chains, **changes):
    return np.array([kirchhoff(n, s, s, **changes) for n, s in chains])


def fit(matrix, readings):
    """Least squares with scaled columns; minimum norm if rank is lost."""
    x = np.array(matrix, dtype=float)
    scale = np.abs(x).max(axis=0)
    solution = np.linalg.lstsq(x / scale, readings, rcond=1e-10)[0]
    return solution.T / scale


def triangle_sum(matrix):
    total = 0
    for p, q, t in combinations(matrix, 3):
        total += ((q[1] - p[1]) * (t[2] - p[2])
                  - (t[1] - p[1]) * (q[2] - p[2])) ** 2
    return total


# Geometry against exact rank and determinant on many small designs
counts = {2: 0, 3: 0}
for trial in range(300):
    pts = rng.integers(0, 4, size=(3 + trial % 2, 2))
    rows = [[1, int(a), int(b)] for a, b in pts]
    X = sp.Matrix(rows)
    area = triangle_sum(rows)
    assert (X.T * X).det() == area
    assert (X.rank() == 3) == (area > 0)
    if X.rank() in counts:
        counts[X.rank()] += 1
assert min(counts.values()) > 10

print("Model: R0, Rv [ohm] =", R0, RV)
print("Model: r lower, upper, mean [ohm/angstrom] =",
      R_LOW, R_UP, round(R_MEAN, 6))
print("Reading error sigma, via spread tau [ohm] =", SIGMA, TAU)
print("Random designs of rank 2 and rank 3 [count] =",
      counts[2], counts[3])

# Designs whose points lie on a line
designs = {
    "one link length": [(100, 2000), (200, 2000), (300, 2000), (400, 2000)],
    "fixed total length": [(100, 4000), (200, 2000), (400, 1000)],
    "hidden line": [(100, 2000), (200, 1500), (400, 1250)],
    "fixed via count": [(200, 1000), (200, 2000), (200, 3000)],
}
estimates = {}
for name, chains in designs.items():
    rows = design(chains)
    X = sp.Matrix(rows)
    assert X.rank() == 2 and triangle_sum(rows) == 0
    null = X.nullspace()[0]
    if name == "fixed via count":
        null = null / null[1]
        assert list(null) == [-rows[0][1], 1, 0]
    else:
        null = null / null[2]
        slope = sp.Rational(rows[-1][2] - rows[0][2],
                            rows[-1][1] - rows[0][1])
        offset = rows[0][2] - slope * rows[0][1]
        assert list(null) == [-offset, -slope, 1]
    estimates[name] = fit(rows, data(chains))
    print(f"{name}: (n, s [angstrom]) =", chains)
    print("  rank =", X.rank(), "; null vector (R0:ohm, Rv:ohm, r:ohm/A) =",
          [int(v) for v in null])

e = estimates["one link length"]
s_one = designs["one link length"][0][1]
assert abs(e[1] + s_one * e[2] - (RV + s_one * R_MEAN)) < 1e-6
assert abs(e[0] + s_one * e[2] - (R0 + s_one * R_MEAN)) < 1e-5
print(f"One link length: Rv+s*r = {e[1] + s_one*e[2]:.4f} ohm, "
      f"R0+s*r = {e[0] + s_one*e[2]:.4f} ohm")
rv_fixed = estimates["fixed total length"][1]
r_fixed = estimates["fixed via count"][2]
assert abs(rv_fixed - RV) < 1e-6 and abs(r_fixed - R_MEAN) < 1e-9
print(f"Fixed total length still gives Rv = {rv_fixed:.4f} ohm")
print(f"Fixed via count still gives r = {r_fixed:.6f} ohm/angstrom")

# Two different parameter sets that no reading can tell apart
hidden = designs["hidden line"]
shift = -0.0004
alt = dict(lead=R0 - 101000 * shift, via=RV - 1000 * shift,
           r_low=R_LOW + shift, r_up=R_UP + shift)
first, second = data(hidden), data(hidden, **alt)
assert np.allclose(first, second, rtol=1e-8)
print(f"Hidden line, second set: R0 = {alt['lead']:.2f} ohm, "
      f"Rv = {alt['via']:.2f} ohm, r = {R_MEAN + shift:.4f} ohm/angstrom")
print("  R from first set [ohm] =", [f"{v:.3f}" for v in first])
print("  R from second set [ohm] =", [f"{v:.3f}" for v in second])

# Sound design: two link counts, each with a short and a long link
n1, n2, s0 = 100, 400, 2000
nsq, dn = n1**2 + n2**2, n2 - n1


def pair_design(eps):
    return [(n, s0 * (1 + sign * eps)) for n in (n1, n2) for sign in (-1, 1)]


def hand_solution(readings, eps):
    a, b, c, d = readings
    m1, m2, d1, d2 = (a + b) / 2, (c + d) / 2, (b - a) / 2, (d - c) / 2
    r = (n1 * d1 + n2 * d2) / (s0 * eps * nsq)
    via = (m2 - m1) / dn - s0 * r
    lead = ((n2 - 1) * m1 - (n1 - 1) * m2) / dn - s0 * r
    return np.array([lead, via, r]), (m1, m2, d1, d2)


def predicted_sd(eps, spread):
    v1 = SIGMA**2 + (n1 - 1) * spread**2
    v2 = SIGMA**2 + (n2 - 1) * spread**2
    var_r = (n1**2 * v1 + n2**2 * v2) / (2 * (s0 * eps * nsq)**2)
    var_via = (v1 + v2) / (2 * dn**2) + s0**2 * var_r
    var_lead = (((n2 - 1)**2 * v1 + (n1 - 1)**2 * v2) / (2 * dn**2)
                + s0**2 * var_r)
    return np.sqrt([var_lead, var_via, var_r])


good = [(n, int(s)) for n, s in pair_design(0.5)]
rows = design(good)
assert sp.Matrix(rows).rank() == 3
clean = data(good)
assert np.allclose(fit(rows, clean), [R0, RV, R_MEAN], rtol=1e-7)
noisy = np.round(clean + rng.normal(0, SIGMA, 4), 2)
found, middle = hand_solution(noisy, 0.5)
assert np.allclose(found, fit(rows, noisy), rtol=1e-8)
sd = predicted_sd(0.5, 0.0)
assert np.all(np.abs(found - [R0, RV, R_MEAN]) < 4.5 * sd)
print("Sound design: (n, s [angstrom]) =", good)
print(f"  rank = {sp.Matrix(rows).rank()}, "
      f"det(X^T X) = {triangle_sum(rows):.4e} angstrom^2")
print("  R without noise [ohm] =", [f"{v:.2f}" for v in clean])
print("  R read with noise [ohm] =", [f"{v:.2f}" for v in noisy])
print("  M1, M2, D1, D2 [ohm] =", [f"{v:.3f}" for v in middle])
print(f"  slope (M2-M1)/(n2-n1) = {(middle[1]-middle[0])/dn:.5f} ohm")
print(f"  extracted R0 = {found[0]:.3f} ohm, sd {sd[0]:.3f} ohm")
print(f"  extracted Rv = {found[1]:.5f} ohm, sd {sd[1]:.5f} ohm")
print(f"  extracted r = {found[2]:.8f}, sd {sd[2]:.2e} ohm/angstrom")

# Error growth near a line, from repeated noisy least-squares fits
trials = 20000
for eps in (0.5, 0.05, 0.005):
    chains = pair_design(eps)
    readings = data(chains)[:, None] + rng.normal(0, SIGMA, (4, trials))
    sampled = fit(design(chains), readings).std(axis=0)
    expected = predicted_sd(eps, 0.0)
    # sampling error of a standard deviation is about 0.5 percent here
    assert np.allclose(sampled, expected, rtol=0.03)
    print(f"eps = {eps}: sd Rv = {expected[1]:.5f} ohm "
          f"(sampled {sampled[1]:.5f}), sd r = {expected[2]:.2e} ohm/A")

# Every via drawn separately: the fit estimates the class mean
trials = 5000
readings = clean[:, None] + rng.normal(0, SIGMA, (4, trials))
for i, (n, s) in enumerate(good):
    half = np.sqrt(3) * TAU
    readings[i] += rng.uniform(-half, half, (trials, n - 1)).sum(axis=1)
fits = fit(rows, readings)
expected = predicted_sd(0.5, TAU)
# sampling error of a standard deviation is about 1 percent here
assert np.allclose(fits.std(axis=0), expected, rtol=0.05)
assert np.all(np.abs(fits.mean(axis=0) - [R0, RV, R_MEAN])
              < 5 * expected / np.sqrt(trials))
print(f"With via spread: sd R0 = {expected[0]:.3f} ohm, sd Rv = "
      f"{expected[1]:.4f} ohm (sampled {fits[:, 1].std():.4f})")
print(f"  sd r = {expected[2]:.2e} ohm/angstrom")

# Leads removed, one link length: formal rank 2 but a poor extraction
single = designs["one link length"]
two_col = [row[1:] for row in design(single)]
assert sp.Matrix(two_col).rank() == 2
minor_sum = sum((p[0]*q[1] - q[0]*p[1])**2
                for p, q in combinations(two_col, 2))
sd_four = SIGMA * np.sqrt(sum(p[1]**2 for p in two_col) / minor_sum)
base = data(single, lead=1e-3) - 1e-3      # tiny lead keeps nodes regular
sample = fit(two_col, base[:, None] + rng.normal(0, SIGMA, (4, 20000)))
assert abs(sample[:, 0].std() / sd_four - 1) < 0.03
print(f"No leads, one link length: rank = {sp.Matrix(two_col).rank()}, "
      f"sd Rv = {sd_four:.3f} ohm (sampled {sample[:, 0].std():.3f})")

# Separate line resistances for the two metal levels
levels = [(n, s, s) for n, s in good]
extra = (200, 1000, 3000)


def level_rows(items):
    return [[1, n - 1, n // 2 * a, n // 2 * b] for n, a, b in items]


rank_equal = sp.Matrix(level_rows(levels)).rank()
levels.append(extra)
rank_extra = sp.Matrix(level_rows(levels)).rank()
assert rank_equal == 3 and rank_extra == 4
split = fit(level_rows(levels), np.array([kirchhoff(*c) for c in levels]))
assert np.allclose(split, [R0, RV, R_LOW, R_UP], rtol=1e-6)
print("Two levels: rank with equal links =", rank_equal,
      "; with extra chain =", rank_extra)
print("  extra chain (n, s_low, s_up [angstrom]) =", extra)
print(f"  recovered r_low = {split[2]:.6f}, r_up = {split[3]:.6f} "
      "ohm/angstrom")

# Conversion of the main results
unit_r = const.hbar / const.e**2
bohr = const.physical_constants["Bohr radius"][0] / const.angstrom
print(f"Atomic unit of resistance hbar/e^2 = {unit_r:.3f} ohm")
print(f"Extracted Rv = {found[1]/unit_r:.6e} hbar/e^2")
print(f"Extracted r = {found[2]*bohr/unit_r:.6e} hbar/(e^2 bohr)")
print("success")
```

Printed output:

```
Model: R0, Rv [ohm] = 50.0 20.0
Model: r lower, upper, mean [ohm/angstrom] = 0.012 0.008 0.01
Reading error sigma, via spread tau [ohm] = 2.0 1.0
Random designs of rank 2 and rank 3 [count] = 45 254
one link length: (n, s [angstrom]) = [(100, 2000), (200, 2000), (300, 2000), (400, 2000)]
  rank = 2 ; null vector (R0:ohm, Rv:ohm, r:ohm/A) = [-2000, -2000, 1]
fixed total length: (n, s [angstrom]) = [(100, 4000), (200, 2000), (400, 1000)]
  rank = 2 ; null vector (R0:ohm, Rv:ohm, r:ohm/A) = [-400000, 0, 1]
hidden line: (n, s [angstrom]) = [(100, 2000), (200, 1500), (400, 1250)]
  rank = 2 ; null vector (R0:ohm, Rv:ohm, r:ohm/A) = [-101000, -1000, 1]
fixed via count: (n, s [angstrom]) = [(200, 1000), (200, 2000), (200, 3000)]
  rank = 2 ; null vector (R0:ohm, Rv:ohm, r:ohm/A) = [-199, 1, 0]
One link length: Rv+s*r = 40.0000 ohm, R0+s*r = 70.0000 ohm
Fixed total length still gives Rv = 20.0000 ohm
Fixed via count still gives r = 0.010000 ohm/angstrom
Hidden line, second set: R0 = 90.40 ohm, Rv = 20.40 ohm, r = 0.0096 ohm/angstrom
  R from first set [ohm] = ['4030.000', '7030.000', '13030.000']
  R from second set [ohm] = ['4030.000', '7030.000', '13030.000']
Sound design: (n, s [angstrom]) = [(100, 1000), (100, 3000), (400, 1000), (400, 3000)]
  rank = 3, det(X^T X) = 1.2240e+17 angstrom^2
  R without noise [ohm] = ['3030.00', '5030.00', '12030.00', '20030.00']
  R read with noise [ohm] = ['3029.58', '5031.07', '12031.57', '20029.73']
  M1, M2, D1, D2 [ohm] = ['4030.325', '16030.650', '1000.745', '3999.080']
  slope (M2-M1)/(n2-n1) = 40.00108 ohm
  extracted R0 = 50.221 ohm, sd 1.938 ohm
  extracted Rv = 20.00454 ohm, sd 0.00957 ohm
  extracted r = 0.00999827, sd 3.43e-06 ohm/angstrom
eps = 0.5: sd Rv = 0.00957 ohm (sampled 0.00950), sd r = 3.43e-06 ohm/A
eps = 0.05: sd Rv = 0.06892 ohm (sampled 0.06889), sd r = 3.43e-05 ohm/A
eps = 0.005: sd Rv = 0.68603 ohm (sampled 0.68758), sd r = 3.43e-04 ohm/A
With via spread: sd R0 = 10.632 ohm, sd Rv = 0.0857 ohm (sampled 0.0839)
  sd r = 3.37e-05 ohm/angstrom
No leads, one link length: rank = 2, sd Rv = 2.449 ohm (sampled 2.459)
Two levels: rank with equal links = 3 ; with extra chain = 4
  extra chain (n, s_low, s_up [angstrom]) = (200, 1000, 3000)
  recovered r_low = 0.012000, r_up = 0.008000 ohm/angstrom
Atomic unit of resistance hbar/e^2 = 4108.236 ohm
Extracted Rv = 4.869374e-03 hbar/e^2
Extracted r = 1.287866e-06 hbar/(e^2 bohr)
success
```
